**Finite-element test of ripple growth on an anodic silicon front**

A flat anodic front moving at speed \(v\) into silicon amplifies a small ripple of wavenumber \(k\) at the rate \(vk(\rho_s-\rho_e)/(\rho_s+\rho_e)\), where \(\rho_s\) and \(\rho_e\) are the resistivities of silicon and electrolyte. The program solves the conduction problem across a corrugated front with finite elements and asserts agreement with this law, and with its extension to finite layers and interface resistance, within one per cent in six cases. It also steps the front in time and asserts exponential growth for a resistivity ratio of 5:1 and decay for 1:5, within 1.5 per cent. The output shows amplitude ratios of 2.7172 and 0.3680, against 2.7183 and 0.3679 from the formula. For 3000 ohm cm silicon, 20 ohm cm electrolyte, 20 mA/cm² and a 500 µm ripple, the ideal growth rate is 0.93 per hour. The remaining lines size neglected effects using rough parameters; several of them combined, without the depleted layer, leave about 0.73 of the ideal rate. The depleted width of 9.16 µm is for an illustrative barrier of 0.3 V, which is too high to pass 20 mA/cm²; at that current the barrier is about 0.03 V or less and the layer about 2 to 3 µm wide. For a 10 µm ripple in 100 ohm cm silicon, interface resistance alone reduces the rate to about 1.5 per cent of the ideal value.

## Check in Python

```python
"""
Result under test: a flat anodic front moving at speed v into silicon amplifies
a small ripple a*cos(k*x) at the rate
    s = v*k*(rho_s - rho_e)/(rho_s + rho_e).
rho_s, rho_e : resistivities of silicon and electrolyte
k            : ripple wavenumber; a : ripple amplitude, k*a << 1
With equipotential contacts at distances L_s, L_e and a differential interface
resistance r (resistance times area), the denominator becomes
    rho_s*tanh(k*L_s) + rho_e*tanh(k*L_e) + r*k.
The formulas are compared with finite-element conduction through a corrugated
interface. The worked example uses cm, s, A, V unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def growth_per_speed(k, rho_s, rho_e, L_s=np.inf, L_e=np.inf, r=0.0):
    """Derived growth rate divided by front speed."""
    return k * (rho_s - rho_e) / (
        rho_s * np.tanh(k * L_s) + rho_e * np.tanh(k * L_e) + r * k)


def stiffness(z, dx, first_row, conductivity, n_nodes):
    """Linear-triangle conduction matrix of one medium, periodic in x."""
    layers, nx = z.shape[0] - 1, z.shape[1]
    row, col = np.indices((layers, nx))
    right = (col + 1) % nx
    corners = [(row, col, 0), (row, right, 1),
               (row + 1, right, 1), (row + 1, col, 0)]
    I, J, values = [], [], []
    for triangle in ((0, 1, 2), (0, 2, 3)):
        ids, xs, zs = [], [], []
        for corner in triangle:
            rr, cc, shift = corners[corner]
            ids.append(((rr + first_row) * nx + cc).ravel())
            xs.append(((col + shift) * dx).ravel())
            zs.append(z[rr, cc].ravel())
        b = [zs[1] - zs[2], zs[2] - zs[0], zs[0] - zs[1]]
        c = [xs[2] - xs[1], xs[0] - xs[2], xs[1] - xs[0]]
        area = 0.5 * (c[2] * b[1] - c[1] * b[2])
        assert np.all(area > 0)
        for m in range(3):
            for n in range(3):
                I.append(ids[m])
                J.append(ids[n])
                values.append(conductivity * (b[m] * b[n] + c[m] * c[n])
                              / (4 * area))
    return coo_matrix((np.concatenate(values),
                       (np.concatenate(I), np.concatenate(J))),
                      shape=(n_nodes, n_nodes)).tocsr()


def front_current(h, k, rho_s, rho_e, L_s, L_e, r=0.0, layers=60):
    """Current through the front per unit x; the flat front carries 1."""
    nx = len(h)
    dx = 2 * np.pi / k / nx
    grade = (np.arange(layers + 1) / layers) ** 1.5
    z_silicon = h + (L_s - h) * grade[:, None]
    z_electrolyte = h - (L_e + h) * grade[::-1, None]
    silicon_row = layers if r == 0 else layers + 1
    n_rows = silicon_row + layers + 1
    n_nodes = n_rows * nx
    K_silicon = stiffness(z_silicon, dx, silicon_row, 1 / rho_s, n_nodes)
    K = K_silicon + stiffness(z_electrolyte, dx, 0, 1 / rho_e, n_nodes)
    front = silicon_row * nx + np.arange(nx)
    if r > 0:
        segment = np.hypot(dx, np.roll(h, -1) - h)
        link = 0.5 * (segment + np.roll(segment, 1)) / r
        twin = front - nx
        K = K + coo_matrix(
            (np.concatenate([link, link, -link, -link]),
             (np.concatenate([front, twin, front, twin]),
              np.concatenate([front, twin, twin, front]))),
            shape=(n_nodes, n_nodes)).tocsr()
    phi = np.zeros(n_nodes)
    phi[-nx:] = rho_s * L_s + rho_e * L_e + r
    load = -(K @ phi)[nx:-nx]
    phi[nx:-nx] = spsolve(K[nx:-nx, nx:-nx].tocsc(), load)
    return -(K_silicon @ phi)[front] / dx


def measured_growth(k, amplitude, *medium, nx=60):
    """Growth rate / speed read from the finite-element current."""
    phase = 2 * np.pi * np.arange(nx) / nx
    current = front_current(amplitude * np.cos(phase), k, *medium)
    return 2 * np.mean(current * np.cos(phase)) / amplitude


# Static tests: k, rho_s, rho_e, L_s, L_e, r in dimensionless units.
cases = [
    ("thick, contrast 5:1", 1.0, 5.0, 1.0, 6.0, 6.0, 0.0),
    ("thick, contrast 1:5", 1.0, 1.0, 5.0, 6.0, 6.0, 0.0),
    ("thick, 5:1, k tripled", 3.0, 5.0, 1.0, 6.0, 6.0, 0.0),
    ("thin layers, 2:1", 1.0, 2.0, 1.0, 0.8, 1.5, 0.0),
    ("thick, 5:1, r=3", 1.0, 5.0, 1.0, 6.0, 6.0, 3.0),
    ("thin, 5:1, r=2", 1.0, 5.0, 1.0, 0.7, 1.2, 2.0),
]
print("Growth rate / front speed, dimensionless: finite elements, formula")
for label, k_test, *medium in cases:
    numeric = measured_growth(k_test, 0.01 / k_test, *medium)
    formula = growth_per_speed(k_test, *medium)
    print(f"  {label}: {numeric:.4f}, {formula:.4f}")
    # Mesh error is of order (k * mesh spacing)^2, below one per cent here.
    assert abs(numeric / formula - 1) < 0.01
neutral = measured_growth(1.0, 0.01, 2.0, 2.0, 6.0, 6.0, 0.0)
assert abs(neutral) < 1e-7

# Time evolution in the frame of the mean front, over unit exponent.
nx_time, steps = 40, 20
phase_time = 2 * np.pi * np.arange(nx_time) / nx_time
print("Amplitude ratio after advance (rho_s+rho_e)/(k|rho_s-rho_e|):")
for rho_a, rho_b in ((5.0, 1.0), (1.0, 5.0)):
    h = 0.01 * np.cos(phase_time)
    start = 2 * np.mean(h * np.cos(phase_time))
    advance = (rho_a + rho_b) / abs(rho_a - rho_b)
    step = advance / steps

    def front_velocity(shape):
        J = front_current(shape, 1.0, rho_a, rho_b, 6.0, 6.0, layers=40)
        return J - J.mean()

    for _ in range(steps):
        middle = h + 0.5 * step * front_velocity(h)
        h = h + step * front_velocity(middle)
    ratio = 2 * np.mean(h * np.cos(phase_time)) / start
    expected = np.exp(growth_per_speed(1.0, rho_a, rho_b) * advance)
    print(f"  rho_s:rho_e = {rho_a:.0f}:{rho_b:.0f}: stepped {ratio:.4f}, "
          f"exponential {expected:.4f}")
    # Space and time discretization together stay below 1.5 per cent.
    assert abs(ratio / expected - 1) < 0.015

# Worked example: rough values for high-resistivity p-Si in dilute HF.
e, eps0 = const.e, const.epsilon_0 / 100
T = 300.0
thermal_voltage = const.k * T / e
rho_s, rho_e, j0 = 3000.0, 20.0, 0.020
wavelength, wafer, bath = 500e-4, 500e-4, 1.0
valence, porosity = 2.0, 0.60
lattice = const.physical_constants["lattice parameter of silicon"][0] * 100
atomic_volume = lattice ** 3 / 8
k = 2 * np.pi / wavelength
speed = j0 * atomic_volume / (valence * e * porosity)
contrast = (rho_s - rho_e) / (rho_s + rho_e)
ideal = growth_per_speed(k, rho_s, rho_e)
rate = speed * ideal
depth = 100e-4
print(f"Inputs: rho_s {rho_s:.0f}, rho_e {rho_e:.0f} ohm cm; "
      f"j0 {j0*1e3:.0f} mA/cm2; T {T:.0f} K")
print(f"Ripple {wavelength*1e4:.0f} um; wafer {wafer*1e4:.0f} um; "
      f"bath {bath:.0f} cm; valence {valence:.0f}; porosity {porosity:.2f}")
print(f"Silicon atomic volume: {atomic_volume*1e21:.5f} nm3")
print(f"Wavenumber: {k*1e-4:.5f} 1/um")
print(f"Front speed: {speed*1e7:.2f} nm/s = {speed*3600e4:.1f} um/h")
print(f"Resistivity contrast: {contrast:.4f}")
print(f"Ideal growth rate: {rate:.3e} 1/s = {rate*3600:.3f} 1/h")
print(f"E-folding time: {1/rate/3600:.3f} h; depth: {1e4/ideal:.1f} um")
print(f"Ideal amplification over {depth*1e4:.0f} um advance: "
      f"{np.exp(ideal*depth):.2f}")
low_rho = 10.0
low_rate = speed * growth_per_speed(k, low_rho, rho_e)
print(f"Ideal rate for {low_rho:.0f} ohm cm silicon: {low_rate*3600:.3f} 1/h")

# Finite ripple amplitude at the example's resistivity ratio.
large_ka = 0.3
large = measured_growth(1.0, large_ka, rho_s / rho_e, 1.0, 6.0, 6.0, 0.0)
small = measured_growth(1.0, 0.01, rho_s / rho_e, 1.0, 6.0, 6.0, 0.0)
assert abs(small / contrast - 1) < 0.01
print(f"Growth at ka={large_ka:.1f} relative to small ripple: "
      f"{large/small:.3f}")

# Interface kinetics: exponential current law, 300 K thermal slope.
r = thermal_voltage / j0
dV = 1e-5
slope = j0 * (np.exp(dV / thermal_voltage)
              - np.exp(-dV / thermal_voltage)) / (2 * dV)
assert abs(r * slope - 1) < 1e-6
with_r = growth_per_speed(k, rho_s, rho_e, wafer, bath, r)
crossover = 2 * np.pi * r / (rho_s + rho_e)
half = growth_per_speed(2 * np.pi / crossover, rho_s, rho_e, r=r)
assert abs(half / growth_per_speed(2*np.pi/crossover, rho_s, rho_e)
           - 0.5) < 1e-10
print(f"Interface resistance: {r:.3f} ohm cm2; "
      f"r*k/(rho_s+rho_e): {r*k/(rho_s+rho_e):.4f}")
print(f"Growth with interface and thickness / ideal: {with_r/ideal:.4f}")
print(f"Crossover wavelength: {crossover*1e4:.1f} um")
print(f"Short-wave saturation rate: {speed*(rho_s-rho_e)/r*3600:.2f} 1/h")
ordinary_rho, ordinary_wave = 100.0, 10e-4
ordinary_k = 2 * np.pi / ordinary_wave
ordinary_ratio = (growth_per_speed(ordinary_k, ordinary_rho, rho_e, r=r)
                  / growth_per_speed(ordinary_k, ordinary_rho, rho_e))
print(f"Same ratio, {ordinary_rho:.0f} ohm cm, {ordinary_wave*1e4:.0f} um "
      f"ripple, interface only: {ordinary_ratio:.5f}")

# Hole-depleted layer for an illustrative 0.3 V barrier. This is too high for
# the example: at 20 mA/cm2 only about 0.03 V or less can remain, and the
# layer is about 2 to 3 um wide.
mu_p, mu_n, barrier, eps_si = 450.0, 1400.0, 0.30, 11.7 * eps0
acceptors = 1 / (e * mu_p * rho_s)
width = np.sqrt(2 * eps_si * barrier / (e * acceptors))
drop = quad(lambda z: e * acceptors * z / eps_si, 0, width)[0]
assert abs(drop / barrier - 1) < 1e-8
print(f"Mobilities: holes {mu_p:.0f}, electrons {mu_n:.0f} cm2/Vs; "
      f"hole density {acceptors:.2e} 1/cm3")
print(f"Depleted width at {barrier:.1f} V: {width*1e4:.2f} um; "
      f"k*width: {k*width:.3f}")

# Injected electrons carry half the current; neutrality adds equal holes.
electrons = brentq(lambda n: mu_n*n - mu_p*(acceptors+n), 0, 10*acceptors)
rho_injected = 1 / (e * (mu_n*electrons + mu_p*(acceptors+electrons)))
assert abs(rho_injected / (rho_s*(mu_n-mu_p)/(2*mu_n)) - 1) < 1e-8
injected = growth_per_speed(k, rho_injected, rho_e, wafer, bath, r)
print(f"Silicon resistivity with half electron current: "
      f"{rho_injected:.0f} ohm cm")
print(f"Growth with injection, interface, thickness / ideal: "
      f"{injected/ideal:.3f}")

# Porous skeleton (Bruggeman estimate) and porosity P proportional to j^beta.
rho_porous, beta = rho_e / porosity ** 1.5, 0.10
porous = growth_per_speed(k, rho_s, rho_porous)
dj = 1e-5
speed_ratio = [(1 + sign*dj) / (1 + sign*dj)**beta for sign in (1, -1)]
response = (speed_ratio[0] - speed_ratio[1]) / (2 * dj)
assert abs(response - (1 - beta)) < 1e-8
print(f"Porous-layer resistivity: {rho_porous:.1f} ohm cm; "
      f"growth / ideal: {porous/ideal:.4f}")
print(f"Porosity exponent beta: {beta:.2f}; growth factor: {response:.3f}")
combined = response * growth_per_speed(k, rho_injected, rho_porous,
                                       wafer, bath, r)
print(f"Combined (without depleted layer) / ideal: {combined/ideal:.3f}")

# HF depletion: six HF per dissolved silicon, rough stagnant film, and no
# porous layer yet. Diffusion through a growing porous layer depletes the acid
# further and makes the opposing effect much larger.
diffusivity, film, bulk_hf = 1e-5, 100e-4, 2.5e-3
hf_gradient = 6 * j0 / (valence * e * const.N_A * diffusivity)
surface_hf = bulk_hf - hf_gradient * film
assert surface_hf > 0
driving_field = (rho_s - rho_e) * j0
hf_field = thermal_voltage * hf_gradient / surface_hf
print(f"HF film {film*1e4:.0f} um, D {diffusivity:.0e} cm2/s: bulk "
      f"{bulk_hf*1e3:.2f}, surface {surface_hf*1e3:.2f} mol/L")
print(f"Driving field: {driving_field:.1f} V/cm; HF opposing field: "
      f"{hf_field:.2f} V/cm; ratio {hf_field/driving_field:.4f}")

# Surface energy in J/cm2 and dielectric relaxation.
surface_energy = 1e-4
capillary = surface_energy * atomic_volume * k**2 / (valence * e)
print(f"Surface energy {surface_energy*1e4:.0f} J/m2: opposing/driving "
      f"field {capillary/driving_field:.1e}")
print(f"Silicon dielectric relaxation time: {eps_si*rho_s*1e9:.2f} ns")
print(f"Ohmic drop: wafer {j0*rho_s*wafer:.2f} V, "
      f"bath {j0*rho_e*bath:.2f} V")

print("finished without a failed check")
```

Running it gives:

```
Growth rate / front speed, dimensionless: finite elements, formula
  thick, contrast 5:1: 0.6667, 0.6667
  thick, contrast 1:5: -0.6667, -0.6667
  thick, 5:1, k tripled: 2.0032, 2.0000
  thin layers, 2:1: 0.4477, 0.4478
  thick, 5:1, r=3: 0.4445, 0.4444
  thin, 5:1, r=2: 0.6831, 0.6831
Amplitude ratio after advance (rho_s+rho_e)/(k|rho_s-rho_e|):
  rho_s:rho_e = 5:1: stepped 2.7172, exponential 2.7183
  rho_s:rho_e = 1:5: stepped 0.3680, exponential 0.3679
Inputs: rho_s 3000, rho_e 20 ohm cm; j0 20 mA/cm2; T 300 K
Ripple 500 um; wafer 500 um; bath 1 cm; valence 2; porosity 0.60
Silicon atomic volume: 0.02002 nm3
Wavenumber: 0.01257 1/um
Front speed: 20.83 nm/s = 75.0 um/h
Resistivity contrast: 0.9868
Ideal growth rate: 2.583e-04 1/s = 0.930 1/h
E-folding time: 1.075 h; depth: 80.6 um
Ideal amplification over 100 um advance: 3.46
Ideal rate for 10 ohm cm silicon: -0.314 1/h
Growth at ka=0.3 relative to small ripple: 0.986
Interface resistance: 1.293 ohm cm2; r*k/(rho_s+rho_e): 0.0538
Growth with interface and thickness / ideal: 0.9490
Crossover wavelength: 26.9 um
Short-wave saturation rate: 17.29 1/h
Same ratio, 100 ohm cm, 10 um ripple, interface only: 0.01456
Mobilities: holes 450, electrons 1400 cm2/Vs; hole density 4.62e+12 1/cm3
Depleted width at 0.3 V: 9.16 um; k*width: 0.115
Silicon resistivity with half electron current: 1018 ohm cm
Growth with injection, interface, thickness / ideal: 0.843
Porous-layer resistivity: 43.0 ohm cm; growth / ideal: 0.9848
Porosity exponent beta: 0.10; growth factor: 0.900
Combined (without depleted layer) / ideal: 0.727
HF film 100 um, D 1e-05 cm2/s: bulk 2.50, surface 1.88 mol/L
Driving field: 59.6 V/cm; HF opposing field: 0.86 V/cm; ratio 0.0144
Surface energy 1 J/m2: opposing/driving field 1.7e-06
Silicon dielectric relaxation time: 3.11 ns
Ohmic drop: wafer 3.00 V, bath 0.40 V
finished without a failed check
```
